**Alloy scattering between valleys: rate, valley shares and mobility**

The program tests the elastic rate $1/\tau_v=(2\pi/\hbar)x(1-x)\Omega\sum_w|U_{wv}|^2g_w(E)$, where $x$ is the composition, $\Omega$ the volume per random site, $U_{wv}$ the alloy coupling between valleys $v$ and $w$, and $g_w$ the density of states per spin. It asserts that the disorder spectrum of a ten-site alloy, averaged over all configurations, is flat at four wavevectors. Random one-dimensional Bloch functions are used to assert the bound on intervalley coupling for a positive potential and its near-equality for a very narrow one; plane waves supply a counterexample for a potential that changes sign. Wave propagation on a random lattice with eight valleys gives decay rates 3 to 4 per cent below the formula, whether four of the valleys are open, partly open or closed. Smooth disorder leaves almost all scattered probability in the first valley, and reversing the sign of the potential changes the rate in the direction and by about the amount that third-order theory predicts. For a SiGe alloy with $x=0.3$ and rough typical parameters, the rate at 40 meV rises from 2.54 to 15.2 ps⁻¹ when six equally coupled valleys replace one. Equal coupling is an assumption, the limit of a potential much narrower than an atomic cell. In that limit the alloy-limited mobility is 419 cm²/Vs, and it rises to 1685 cm²/Vs in the plane when four valleys are raised by 150 meV. A wider potential of one sign can couple the valleys far more weakly. With no intervalley coupling the unstrained mobility is 2512 cm²/Vs, and the same splitting raises it only by about the mass factor of 1.36.

## Program and output

```python
"""Elastic intervalley scattering by short-range alloy disorder.

Result under test, for an electron of energy E in valley v:
  rate = (2 pi/hbar) x (1-x) Omega sum_w |U_wv|^2 g_w(E)
  g_w  = (2 m_w)^(3/2) sqrt(E-E_w) / (4 pi^2 hbar^3), zero below E_w
x: composition; Omega: volume per random site; U_wv: alloy matrix element
(energy); m_w: density-of-states mass; E_w: valley edge; g_w: per spin.
The lattice tests use hbar = mass = lattice spacing = 1.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy import fft
from scipy.special import gamma


def valley_dos(energy, edges, masses, hbar):
    above = np.maximum(np.asarray(energy)[..., None] - np.asarray(edges), 0)
    return (2*np.asarray(masses))**1.5*np.sqrt(above)/(4*np.pi**2*hbar**3)


def alloy_rate(energy, edges, masses, couplings_sq, x, site_volume, hbar):
    dos = valley_dos(energy, edges, masses, hbar)
    return (2*np.pi/hbar*x*(1-x)*site_volume
            * np.sum(np.asarray(couplings_sq)*dos, axis=-1))


# ---- Exact average over every configuration of a small alloy ----
x_enum, sites = 0.3, 10
configs = np.array(list(itertools.product([0, 1], repeat=sites)))
weights = np.prod(np.where(configs == 1, x_enum, 1-x_enum), axis=1)
spectrum = []
for q in (0.0, 0.4, 1.7, np.pi):
    amplitude = (configs-x_enum) @ np.exp(1j*q*np.arange(sites))
    spectrum.append(np.sum(weights*abs(amplitude)**2)/sites)
assert np.allclose(spectrum, x_enum*(1-x_enum), rtol=1e-10)
print(f"Disorder spectrum per site, q=0.4: {spectrum[1]:.4f}")
print(f"Disorder spectrum per site, q=pi: {spectrum[3]:.4f}")

# ---- Bound on intervalley coupling, with random Bloch functions ----
rng = np.random.default_rng(12)
pos = np.linspace(-0.5, 0.5, 4001)
harmonics = np.exp(2j*np.pi*np.outer(np.arange(-2, 3), pos))


def coupling_ratio(width):
    potential = np.exp(-pos**2/(2*width**2))
    waves = []
    for wavevector in (2.1, -2.1):
        coeff = rng.normal(size=5)+1j*rng.normal(size=5)
        waves.append(np.exp(1j*wavevector*pos)*(coeff @ harmonics))
    m = np.array([[np.sum(a.conj()*potential*b) for b in waves]
                  for a in waves])
    return abs(m[0, 1])**2/(m[0, 0].real*m[1, 1].real)


wide = np.array([coupling_ratio(0.15) for _ in range(200)])
contact = np.median([coupling_ratio(0.001) for _ in range(50)])
assert wide.max() <= 1+1e-10 and wide.min() < 0.9
assert abs(contact-1) < 0.01
odd_potential = pos*np.exp(-pos**2/0.02)
intra_odd = abs(np.sum(odd_potential))
inter_odd = abs(np.sum(odd_potential*np.exp(4.2j*pos)))
assert inter_odd > 100*intra_odd
print(f"Coupling ratio r, finite-range potential, median: "
      f"{np.median(wide):.3f}")
print(f"Coupling ratio r, near-contact potential, median: {contact:.4f}")

# ---- Wave propagation in a random lattice with eight valleys ----
SIZE, STEPS, DT, TARGET = 48, 40, 1.0, 0.5
grid = 2*np.pi*np.fft.fftfreq(SIZE)


def band(twist, split):
    """Parabolic valleys at k_i = 0 or pi; those at k_z = pi are raised."""
    k = [(grid+t+np.pi) % (2*np.pi)-np.pi for t in twist]
    far = [abs(a) > np.pi/2 for a in k]
    p = [np.where(f, a-np.pi*np.sign(a), a) for a, f in zip(k, far)]
    p = np.meshgrid(*p, indexing="ij")
    far = np.meshgrid(*far, indexing="ij")
    energy = sum(a**2 for a in p)/2+split*far[2]
    return energy, p, far


def propagate(seed, split, x, strength, smooth=False):
    local_rng = np.random.default_rng(seed)
    energy, p, far = band(local_rng.uniform(0, 2*np.pi/SIZE, 3), split)
    home = ~(far[0] | far[1] | far[2])
    start = np.unravel_index(
        np.argmin(np.where(home, abs(energy-TARGET), 99)), energy.shape)
    disorder = strength*((local_rng.random(energy.shape) < x)-x)
    if smooth:
        q_sq = (grid[:, None, None]**2+grid[None, :, None]**2
                + grid[None, None, :]**2)
        disorder = fft.ifftn(fft.fftn(disorder)*np.exp(-q_sq*2.5**2/2)).real
        disorder *= 0.05/disorder.std()
    disorder -= disorder.mean()
    kick = np.exp(-1j*disorder*DT).astype(np.complex64)
    drift = np.exp(-1j*(energy-energy[start])*DT).astype(np.complex64)
    psi = np.zeros(energy.shape, np.complex64)
    psi[start] = 1
    survival = []
    for _ in range(STEPS):
        psi = drift*fft.fftn(kick*fft.ifftn(psi))
        survival.append(psi[start])
    prob = abs(psi.astype(complex))**2
    prob[start] = 0
    scattered = prob.sum()
    p0 = [a[start] for a in p]
    along = sum(a*b for a, b in zip(p, p0))/sum(b*b for b in p0)
    return (np.array(survival), prob[far[2]].sum()/scattered,
            prob[~home].sum()/scattered, np.sum(prob*along)/scattered)


def measure(split, x, strength, samples=4):
    runs = [propagate(100+s, split, x, strength) for s in range(samples)]
    mean_amplitude = np.mean([r[0] for r in runs], axis=0)
    time = DT*np.arange(1, STEPS+1)
    use = time >= 8
    slope = np.polyfit(time[use], np.log(abs(mean_amplitude[use])**2), 1)[0]
    return (-slope,)+tuple(np.mean([r[i] for r in runs]) for i in (1, 2, 3))


U_LATTICE = 0.24
print(f"Lattice test: x=0.5, U={U_LATTICE}, E={TARGET} (model units)")
for split in (0.0, 0.25, 0.9):
    rate, raised, away, velocity = measure(split, 0.5, U_LATTICE)
    edges = np.array([0.0]*4+[split]*4)
    predicted = alloy_rate(TARGET, edges, np.ones(8),
                           np.full(8, U_LATTICE**2), 0.5, 1.0, 1.0)
    dos = valley_dos(TARGET, edges, np.ones(8), 1.0)
    share = dos[4:].sum()/dos.sum()
    print(f"Raised edge {split:.2f}: rate {rate:.4f}, "
          f"formula {predicted:.4f} (model units)")
    print(f"  share in raised valleys {raised:.3f}, formula {share:.3f}")
    # Finite lattice, finite time and higher orders: several per cent each.
    assert abs(rate/predicted-1) < 0.12
    assert abs(raised-share) < 0.05
    if split == 0:
        assert abs(away-7/8) < 0.04 and abs(velocity) < 0.08
        print(f"  share outside first valley {away:.3f}, formula {7/8:.3f}")
        print(f"  mean final/initial velocity {velocity:.3f}")

_, _, away_smooth, velocity_smooth = propagate(7, 0.0, 0.5, 1.0, smooth=True)
assert away_smooth < 0.02 and velocity_smooth > 0.5
print(f"Smooth disorder: share outside first valley {away_smooth:.5f}")
print(f"Smooth disorder: final/initial velocity {velocity_smooth:.3f}")

# ---- Leading correction beyond Born: reverse the potential's sign ----
x_odd, u_odd = 0.2, 0.25
rate_plus = measure(0.0, x_odd, u_odd)[0]
rate_minus = measure(0.0, x_odd, -u_odd)[0]
offset = TARGET-band((0.02, 0.05, 0.08), 0.0)[0]
green_real = np.mean(offset/(offset**2+0.03**2))
shift = 2*(1-2*x_odd)*u_odd*green_real
log_measured = np.log(rate_plus/rate_minus)
log_third = np.log((1+shift)/(1-shift))
print(f"Rates for U=+0.25, -0.25, x=0.2: {rate_plus:.4f}, {rate_minus:.4f}")
print(f"Log of their ratio: {log_measured:.3f}, "
      f"third order {log_third:.3f}")
# The next odd order, the time step and sampling noise limit this comparison.
assert log_measured < 0 and abs(log_measured/log_third-1) < 0.35

# ---- Worked example: Si-rich SiGe, rough typical parameters ----
hbar, charge, m0 = const.hbar, const.e, const.m_e
x, lattice_nm, u_ev, temperature = 0.3, 0.55, 0.7, 300.0
ml, mt, energy_ev, split_ev = 0.92, 0.19, 0.040, 0.150
md = (ml*mt**2)**(1/3)
mc = 3/(1/ml+2/mt)
omega = (lattice_nm*1e-9)**3/8
thermal = const.k*temperature
masses = np.full(6, md*m0)
relaxed = np.zeros(6)
strained = np.array([0, 0, 1, 1, 1, 1])*split_ev*charge

# Count k points inside a real ellipsoid to check the mass in the formula.
e_joule = energy_ev*charge
k_long = np.sqrt(2*ml*m0*e_joule)/hbar
points = 100
k_axis = (np.arange(points)+0.5)*k_long/points
k_sq = k_axis**2
ellipsoid = hbar**2/(2*m0)*(k_sq[:, None, None]/ml
                            + (k_sq[None, :, None]+k_sq[None, None, :])/mt)
counted = 8*np.sum(ellipsoid < e_joule)*(k_long/points/(2*np.pi))**3
dos_one = valley_dos(e_joule, relaxed[:1], masses[:1], hbar)[0]
assert abs(counted/(2/3*e_joule*dos_one)-1) < 0.01


def rate_from(valley, energy, edges, r):
    coupling = np.full(6, r*(u_ev*charge)**2)
    coupling[valley] = (u_ev*charge)**2
    return alloy_rate(energy, edges, masses, coupling, x, omega, hbar)


def mobility(edges, inverse_masses, r):
    """Low-field nondegenerate Boltzmann mobility in cm2/Vs."""
    root = (np.arange(8000)+0.5)*6.5/8000
    kinetic = root**2*thermal
    measure_e = 2*root*thermal*6.5/8000
    current = population = 0.0
    for valley in range(6):
        energy = edges[valley]+kinetic
        boltzmann = np.exp(-energy/thermal)*measure_e
        tau = 1/rate_from(valley, energy, edges, r)
        current += (inverse_masses[valley]/m0*2/(3*thermal)
                    * np.sum(boltzmann*kinetic**1.5*tau))
        population += np.sum(boltzmann*np.sqrt(kinetic))
    return charge*current/population*1e4


print(f"Alloy: x={x}, a={lattice_nm} nm, U={u_ev} eV, T={temperature:.0f} K")
print(f"Masses ml={ml}, mt={mt}, md={md:.4f}, mc={mc:.4f} (m_e)")
print(f"Volume per site: {omega*1e27:.5f} nm^3")
print(f"One-valley DOS at {energy_ev*1e3:.0f} meV, per spin: "
      f"{dos_one*charge*1e-27:.4f} /(eV nm^3)")
one = rate_from(0, e_joule, relaxed, 0.0)
six = rate_from(0, e_joule, relaxed, 1.0)
print(f"Rate at {energy_ev*1e3:.0f} meV, one valley: {one*1e-12:.3f} /ps")
print(f"Rate at {energy_ev*1e3:.0f} meV, six valleys: {six*1e-12:.3f} /ps")
print(f"Lifetime with six valleys: {1e15/six:.1f} fs")
isotropic = np.full(6, 1/mc)
mobilities = []
for r in (0.0, 0.5, 1.0):
    value = mobility(relaxed, isotropic, r)
    mobilities.append(value)
    print(f"Relaxed alloy mobility, r={r:.1f}: {value:.1f} cm2/Vs")
closed = (charge/(mc*m0)/(six*np.sqrt(thermal/e_joule))
          * gamma(2)/gamma(2.5)*1e4)
assert abs(mobilities[2]/closed-1) < 1e-3

print(f"Strain splitting: {split_ev*1e3:.0f} meV, two valleys low")
for probe in (0.040, 0.200):
    value = rate_from(0, probe*charge, strained, 1.0)
    full = rate_from(0, probe*charge, relaxed, 1.0)
    print(f"Split rate at {probe*1e3:.0f} meV: {value*1e-12:.3f} /ps; "
          f"unsplit {full*1e-12:.3f} /ps")
in_plane = np.array([1/mt]*2+[(1/mt+1/ml)/2]*4)
strained_mobility = mobility(strained, in_plane, 1.0)
upper = 2*np.exp(-split_ev*charge/thermal)
print(f"Split in-plane alloy mobility, r=1: {strained_mobility:.1f} cm2/Vs")
print(f"Mobility gain from splitting: {strained_mobility/mobilities[2]:.3f}")
print(f"Part of gain from mass alone, mc/mt: {mc/mt:.3f}")
print(f"Electrons in raised valleys: {100*upper/(1+upper):.3f} %")

# ---- Sizes of neglected effects ----
k_cut = (6*np.pi**2/(6*2*omega))**(1/3)
local_green = omega*6*2*md*m0*k_cut/(2*np.pi**2*hbar**2)
third_order = 2*(1-2*x)*u_ev*charge*local_green
alpha = 0.5
nonparabolic = (1+2*alpha*energy_ev)*np.sqrt(1+alpha*energy_ev)-1
density = 1e17
band_states = 12*(md*m0*thermal/(2*np.pi*hbar**2))**1.5*1e-6
order_parameter = 0.03
phonon_mobility = 1400.0
combined = 1/(1/mobilities[2]+1/phonon_mobility)
print(f"Level width hbar/tau: {hbar*six/charge*1e3:.2f} meV; "
      f"kT: {thermal/charge*1e3:.2f} meV")
print(f"Third-order rate correction, rough size: {100*third_order:.1f} %")
print(f"Nonparabolic DOS change, alpha={alpha}/eV: {100*nonparabolic:.1f} %")
print(f"Filling n/Nc at n={density:.0e} cm^-3: {density/band_states:.5f}")
print(f"Bound on order effect, 4 neighbours, parameter {order_parameter}: "
      f"{400*order_parameter:.0f} %")
print(f"With rough phonon mobility {phonon_mobility:.0f}: "
      f"{combined:.0f} cm2/Vs")
print("success")
```

Printed output:

```
Disorder spectrum per site, q=0.4: 0.2100
Disorder spectrum per site, q=pi: 0.2100
Coupling ratio r, finite-range potential, median: 0.294
Coupling ratio r, near-contact potential, median: 0.9998
Lattice test: x=0.5, U=0.24, E=0.5 (model units)
Raised edge 0.00: rate 0.0354, formula 0.0367 (model units)
  share in raised valleys 0.502, formula 0.500
  share outside first valley 0.874, formula 0.875
  mean final/initial velocity -0.009
Raised edge 0.25: rate 0.0300, formula 0.0313 (model units)
  share in raised valleys 0.411, formula 0.414
Raised edge 0.90: rate 0.0177, formula 0.0183 (model units)
  share in raised valleys 0.022, formula 0.000
Smooth disorder: share outside first valley 0.00047
Smooth disorder: final/initial velocity 0.879
Rates for U=+0.25, -0.25, x=0.2: 0.0183, 0.0338
Log of their ratio: -0.613, third order -0.649
Alloy: x=0.3, a=0.55 nm, U=0.7 eV, T=300 K
Masses ml=0.92, mt=0.19, md=0.3214, mc=0.2583 (m_e)
Volume per site: 0.02080 nm^3
One-valley DOS at 40 meV, per spin: 0.1241 /(eV nm^3)
Rate at 40 meV, one valley: 2.536 /ps
Rate at 40 meV, six valleys: 15.216 /ps
Lifetime with six valleys: 65.7 fs
Relaxed alloy mobility, r=0.0: 2512.1 cm2/Vs
Relaxed alloy mobility, r=0.5: 717.7 cm2/Vs
Relaxed alloy mobility, r=1.0: 418.7 cm2/Vs
Strain splitting: 150 meV, two valleys low
Split rate at 40 meV: 5.072 /ps; unsplit 15.216 /ps
Split rate at 200 meV: 22.683 /ps; unsplit 34.025 /ps
Split in-plane alloy mobility, r=1: 1685.3 cm2/Vs
Mobility gain from splitting: 4.025
Part of gain from mass alone, mc/mt: 1.360
Electrons in raised valleys: 0.601 %
Level width hbar/tau: 10.02 meV; kT: 25.85 meV
Third-order rate correction, rough size: 18.5 %
Nonparabolic DOS change, alpha=0.5/eV: 5.0 %
Filling n/Nc at n=1e+17 cm^-3: 0.00364
Bound on order effect, 4 neighbours, parameter 0.03: 12 %
With rough phonon mobility 1400: 322 cm2/Vs
success
```
